**Hard-wall subbands of a stadium nanosheet by particular solutions**

The program finds subband energies \(E=\hbar^2k^2/2m_t\) from minima of \(\sigma(k)\), the smallest singular value of the boundary block of an orthonormalized set of Helmholtz solutions. Here \(k\) is the cross-section wavenumber and \(m_t\) is the transverse mass. Interior points reject functions that are small everywhere, and the four parity classes are searched separately. For a silicon sheet 5 nm thick and 15 nm wide, the output lists seven levels from 88.93 to 360.17 meV. The program asserts that their number matches a Rayleigh–Ritz calculation made without parity, and that \(k^2\) agrees to better than \(10^{-4}\) relative; the largest difference printed is \(4.6\times10^{-8}\). It also asserts the error bound at a detuned wavenumber, the failure of boundary-only data away from a level, and the improvement from functions adapted to the curvature jumps. Further output sizes the effects of other valleys, oxide penetration, nonparabolicity, channel charge and temperature.

## Numerical verification

```python
# Result under test: hard-wall subbands of a stadium-shaped nanosheet follow from
# the minima of sigma(k), the smallest singular value of the boundary block of an
# orthonormalized set of Helmholtz solutions sampled on boundary AND interior.
# Symbols: x width axis, y thickness axis (nm); HALF = half length of the straight
# side; RAD = end radius; k wavenumber (1/nm); energy = hbar^2 k^2 / (2 m).
# A parity class (px, py) holds the signs under x -> -x and y -> -y.
# Independent road: Rayleigh-Ritz on the whole stadium with no use of parity.
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander, legder
from scipy import constants as const
from scipy.optimize import minimize_scalar, brentq
from scipy.special import jv, jn_zeros

THICK, WIDTH = 5.0, 15.0
RAD, HALF = THICK / 2, (WIDTH - THICK) / 2
AREA = 4 * HALF * RAD + np.pi * RAD**2
M_T, M_L = 0.19, 0.92                      # rough silicon masses, units of m0
UNIT = const.hbar**2 / (2 * const.m_e) / const.e * 1e21   # meV nm^2
K_MAX = 1.4
COUNT = 16                                 # regular functions per class
NAMES = {(1, 1): "x even, y even", (-1, 1): "x odd,  y even",
         (1, -1): "x even, y odd ", (-1, -1): "x odd,  y odd "}


def quarter_boundary(n):
    s = (np.arange(n) + 0.5) / n * (HALF + np.pi * RAD / 2)
    angle = np.maximum(s - HALF, 0.0) / RAD
    x = np.where(s < HALF, s, HALF + RAD * np.sin(angle))
    y = np.where(s < HALF, RAD, RAD * np.cos(angle))
    return x, y


def particular_solutions(k, x, y, parity, count, joints):
    px, py = parity
    r, theta = np.hypot(x, y)[:, None], np.arctan2(y, x)[:, None]
    if py > 0:
        orders = (0 if px > 0 else 1) + 2 * np.arange(count)
        angular = np.cos(orders * theta)
    else:
        orders = (1 if px > 0 else 2) + 2 * np.arange(count)
        angular = np.sin(orders * theta)
    columns = jv(orders[None, :].astype(float), k * r) * angular
    if not joints:
        return columns
    # Difference in order of J_nu(k rho) sin(nu phi): exact Helmholtz solutions
    # with the r^nu log r behaviour caused by the curvature jump at a joint.
    step = 1e-3
    extra = np.zeros((len(x), 3))
    for sx in (1, -1):
        for sy in (1, -1):
            sign = (px if sx < 0 else 1) * (py if sy < 0 else 1)
            dx, depth = sx * x - HALF, RAD - sy * y
            rho = np.hypot(dx, depth)
            phi = np.pi / 2 + np.arctan2(dx, depth)
            for col, nu in enumerate((2.0, 3.0, 4.0)):
                up = jv(nu + step, k * rho) * np.sin((nu + step) * phi)
                down = jv(nu - step, k * rho) * np.sin((nu - step) * phi)
                extra[:, col] += sign * (up - down) / (2 * step)
    return np.hstack([columns, extra])


N_B, N_I = 90, 60
bx, by = quarter_boundary(N_B)
rng = np.random.default_rng(7)
cx = rng.uniform(0, HALF + RAD, 400)
cy = rng.uniform(0, RAD, 400)
inside = np.maximum(cx - HALF, 0)**2 + cy**2 < RAD**2
SX = np.concatenate([bx, cx[inside][:N_I]])
SY = np.concatenate([by, cy[inside][:N_I]])
ROW = np.concatenate([np.full(N_B, N_B**-0.5), np.full(N_I, N_I**-0.5)])[:, None]


def sampled_matrix(k, parity, count, joints):
    matrix = ROW * particular_solutions(k, SX, SY, parity, count, joints)
    scale = np.linalg.norm(matrix, axis=0)
    return matrix / scale, scale


def sigma_and_coefficients(k, parity, count=COUNT, joints=True):
    matrix, scale = sampled_matrix(k, parity, count, joints)
    u, s, vt = np.linalg.svd(matrix, full_matrices=False)
    keep = s > 1e-10 * s[0]                # drop directions lost to rounding
    _, sig, wt = np.linalg.svd(u[:N_B, keep], full_matrices=False)
    coefficients = vt[keep].T @ (wt[-1] / s[keep]) / scale
    return sig[-1], coefficients


def boundary_only(k, parity):
    matrix, _ = sampled_matrix(k, parity, COUNT, True)
    _, s, vt = np.linalg.svd(matrix[:N_B], full_matrices=False)
    return s[-1], np.linalg.norm(matrix[N_B:] @ vt[-1])


def refine(parity, low, high, count=COUNT, joints=True):
    found = minimize_scalar(
        lambda q: sigma_and_coefficients(q, parity, count, joints)[0],
        bounds=(low, high), method="bounded", options={"xatol": 1e-8})
    return found.x, found.fun


def quadrature(half, rad):
    t, wt = leggauss(30)
    eta, we = leggauss(16)
    angle, wa = (t + 1) * np.pi / 4, wt * np.pi / 4
    xe, wxe, he = half + rad * np.sin(angle), rad * np.cos(angle) * wa, rad * np.cos(angle)
    xs = np.concatenate([-xe, half * t, xe])
    wx = np.concatenate([wxe, half * wt, wxe])
    h = np.concatenate([he, np.full(len(t), rad), he])
    x = np.repeat(xs, len(eta))
    y = np.outer(h, eta).ravel()
    return x, y, np.outer(wx * h, we).ravel()


def ritz(half, rad, inv_x=1.0, inv_y=1.0, nx=18, ny=10, levels=10):
    # Eigenvalues of -(inv_x d2/dx2 + inv_y d2/dy2), zero on the boundary.
    x, y, w = quadrature(half, rad)
    b, side = half + rad, np.sign(x)
    f = legvander(x / b, nx - 1)
    fp = legvander(x / b, nx - 2) @ legder(np.eye(nx)) / b
    g = legvander(y / rad, ny - 1)
    gp = legvander(y / rad, ny - 2) @ legder(np.eye(ny)) / rad
    d = np.maximum(np.abs(x) - half, 0) / rad
    powers = np.arange(2, 6)
    for which in (1, -1):
        mask = (side == which)[:, None]
        f = np.hstack([f, mask * d[:, None]**powers])
        fp = np.hstack([fp, mask * powers * d[:, None]**(powers - 1) * which / rad])
    om = (1 - (y / rad)**2 - d**2)[:, None]
    omx, omy = (-2 * d * side / rad)[:, None], (-2 * y / rad**2)[:, None]

    def product(p, q):
        return (p[:, :, None] * q[:, None, :]).reshape(len(x), -1)

    root = np.sqrt(w)[:, None]
    value = root * product(om * f, g)
    scale = np.linalg.norm(value, axis=0)
    _, s, vt = np.linalg.svd(value / scale, full_matrices=False)
    keep = s > 1e-8 * s[0]
    basis = (vt[keep].T / s[keep]) / scale[:, None]
    gx = np.sqrt(inv_x) * root * product(omx * f + om * fp, g)
    gy = np.sqrt(inv_y) * root * product(f, omy * g + om * gp)
    gradient = np.vstack([gx, gy]) @ basis
    return np.linalg.eigvalsh(gradient.T @ gradient)[:levels]


QX, QY, QW = quadrature(HALF, RAD)
FX, FY = quarter_boundary(800)


def error_bound(k, parity):
    # Relative distance of k^2 to the spectrum is at most this number.
    _, c = sigma_and_coefficients(k, parity)
    edge = particular_solutions(k, FX, FY, parity, COUNT, True) @ c
    bulk = particular_solutions(k, QX, QY, parity, COUNT, True) @ c
    return np.sqrt(AREA) * np.max(np.abs(edge)) / np.sqrt(np.sum(QW * bulk**2))


# The quadrature and the Ritz code are first tested on known cases.
assert abs(QW.sum() / AREA - 1) < 1e-10
disc = ritz(0.0, RAD)[0]
assert abs(disc / (jn_zeros(0, 1)[0] / RAD)**2 - 1) < 1e-7

# Scan every class, refine the local minima, reject those that are not small.
grid = np.arange(np.pi / THICK, K_MAX + 1e-9, 0.0125)
levels, rejected = [], 0
for parity in NAMES:
    curve = np.array([sigma_and_coefficients(q, parity)[0] for q in grid])
    for i in range(1, len(grid) - 1):
        if curve[i] < curve[i - 1] and curve[i] <= curve[i + 1]:
            k, sig = refine(parity, grid[i - 1], grid[i + 1])
            if sig < 1e-3:
                levels.append((k, parity, sig, error_bound(k, parity)))
            else:
                rejected += 1
levels.sort(key=lambda item: item[0])
k_found = np.array([item[0] for item in levels])
bounds = np.array([item[3] for item in levels])

fine = ritz(HALF, RAD, levels=20)
coarse = ritz(HALF, RAD, nx=14, ny=8, levels=20)
number = int(np.sum(fine < grid[-1]**2))
assert number == len(levels)               # no level missed, none spurious
ritz_change = np.max(np.abs(coarse[:number] / fine[:number] - 1))
difference = np.abs(k_found**2 / fine[:number] - 1)
assert np.max(difference) < 1e-4
assert np.all(difference <= bounds + ritz_change)
assert np.max(bounds) < 5e-3
energy = UNIT / M_T * k_found**2

# The error bound must also hold where it is not small: a detuned wavenumber.
k_detuned = 1.01 * k_found[0]
distance = np.min(np.abs(1 - k_detuned**2 / fine))
bound_detuned = error_bound(k_detuned, levels[0][1])
assert distance <= bound_detuned

# Boundary data alone accept a function that is small everywhere.
even = [item[0] for item in levels if item[1] == (1, 1)]
k_off = 0.5 * (even[0] + even[1])
naive_off, naive_inside = boundary_only(k_off, (1, 1))
naive_on, _ = boundary_only(even[0], (1, 1))
sigma_off = sigma_and_coefficients(k_off, (1, 1))[0]
assert naive_off < 1e-3 * sigma_off and naive_inside < 1e-2

# Joint functions against the same number of purely regular functions.
window = (even[0] - 0.01, even[0] + 0.01)
k_regular, sigma_regular = refine((1, 1), *window, count=COUNT + 3, joints=False)
sigma_joint = levels[0][2]
assert sigma_joint < 0.5 * sigma_regular

print(f"thickness {THICK:.1f} nm, width {WIDTH:.1f} nm, area {AREA:.3f} nm^2")
print(f"end radius {RAD:.2f} nm, half straight length {HALF:.2f} nm")
print(f"masses: m_t {M_T:.2f} m0, m_l {M_L:.2f} m0")
print(f"hbar^2/(2 m_t) = {UNIT / M_T:.3f} meV nm^2")
print(f"scan from {grid[0]:.4f} to {grid[-1]:.4f} 1/nm, step {grid[1] - grid[0]:.4f} 1/nm")
print(f"points: boundary {N_B}, interior {N_I}; functions per class {COUNT}+3")
print(f"levels found {len(levels)}, Ritz count {number}, minima rejected {rejected}")
for j, (k, parity, sig, bound) in enumerate(levels):
    print(f"{j + 1} {NAMES[parity]} k {k:.5f} 1/nm E {energy[j]:.3f} meV "
          f"Ritz {UNIT / M_T * fine[j]:.3f} meV sigma {sig:.1e} bound {bound:.1e}")
print(f"largest relative difference to Ritz {np.max(difference):.1e}")
print(f"relative change of Ritz with basis {ritz_change:.1e}")
print(f"detuned k {k_detuned:.5f} 1/nm: distance {distance:.4f}, bound {bound_detuned:.4f}")
print(f"off-level k {k_off:.4f} 1/nm: sigma with interior points {sigma_off:.3f}")
print(f"  boundary only: singular value {naive_off:.1e}, interior rms {naive_inside:.1e}")
print(f"  boundary only, at lowest level: singular value {naive_on:.1e}")
print(f"lowest level, 19 regular functions: sigma {sigma_regular:.1e}, "
      f"E {UNIT / M_T * k_regular**2:.4f} meV")
print(f"lowest level, 16 regular + 3 joint: sigma {sigma_joint:.1e}, E {energy[0]:.4f} meV")
for count in (4, 8, 12):
    k_c, s_c = refine((1, 1), *window, count=count)
    print(f"  {count} regular + 3 joint: sigma {s_c:.1e}, E {UNIT / M_T * k_c**2:.4f} meV")
gap = np.diff(energy)
near = int(np.argmin(gap))
print(f"closest pair: levels {near + 1} ({NAMES[levels[near][1]].strip()}) and "
      f"{near + 2} ({NAMES[levels[near + 1][1]].strip()}), gap {gap[near]:.3f} meV")

# Sizes of neglected effects for the same sheet.
for label, mx, my in (("m_l along thickness", M_T, M_L), ("m_l along width", M_L, M_T)):
    valley = ritz(HALF, RAD, UNIT / mx, UNIT / my)
    box = UNIT * np.pi**2 * (1 / (mx * WIDTH**2) + 1 / (my * THICK**2))
    assert valley[0] > box                 # stadium lies inside the rectangle
    print(f"valleys with {label}: lowest {valley[0]:.2f}, {valley[1]:.2f} meV")

barrier, m_ox = 3100.0, 0.5                # rough oxide barrier (meV) and mass
kappa = np.sqrt(m_ox * barrier / UNIT)
shift = m_ox / M_T / kappa
k_slab = brentq(lambda q: q * np.tan(q * THICK / 2) - M_T / m_ox * np.sqrt(
    m_ox * (barrier - UNIT / M_T * q**2) / UNIT), 1e-3, 0.9999 * np.pi / THICK)
slab_exact = UNIT / M_T * k_slab**2
slab_shift = UNIT / M_T * (np.pi / (THICK + 2 * shift))**2
assert abs(slab_shift / slab_exact - 1) < 0.03
soft = UNIT / M_T * ritz(HALF, RAD + shift)[0]
print(f"oxide barrier {barrier / 1000:.1f} eV, oxide mass {m_ox:.1f} m0, "
      f"decay length {1 / kappa:.3f} nm, wall shift {shift:.3f} nm")
print(f"slab check: finite well {slab_exact:.2f} meV, shifted wall {slab_shift:.2f} meV")
print(f"lowest level with shifted walls {soft:.2f} meV, hard wall {energy[0]:.2f} meV")

alpha = 0.5e-3                             # rough nonparabolicity, 1/meV
nonpar = (np.sqrt(1 + 4 * alpha * energy) - 1) / (2 * alpha)
print(f"nonparabolicity {alpha * 1000:.1f} 1/eV: shift of lowest {nonpar[0] - energy[0]:.2f} meV, "
      f"of highest listed {nonpar[-1] - energy[-1]:.2f} meV")
density, eps_r = 1e13, 11.7                # rough sheet density (cm^-2), permittivity
field = const.e * density * 1e4 / (2 * eps_r * const.epsilon_0)
drop = field * THICK * 1e-9 / 4 * 1e3
print(f"charge {density:.0e} cm^-2, relative permittivity {eps_r:.1f}: "
      f"face field {field / 1e8:.3f} MV/cm, centre-to-face bending {drop:.1f} meV")
print(f"thermal energy at 300 K {const.k * 300 / const.e * 1e3:.2f} meV, "
      f"gap between levels 1 and 2 {gap[0]:.2f} meV")
print("all tests passed")
```

Output:

```
thickness 5.0 nm, width 15.0 nm, area 69.635 nm^2
end radius 2.50 nm, half straight length 5.00 nm
masses: m_t 0.19 m0, m_l 0.92 m0
hbar^2/(2 m_t) = 200.525 meV nm^2
scan from 0.6283 to 1.3908 1/nm, step 0.0125 1/nm
points: boundary 90, interior 60; functions per class 16+3
levels found 7, Ritz count 7, minima rejected 0
1 x even, y even k 0.66596 1/nm E 88.933 meV Ritz 88.933 meV sigma 2.6e-06 bound 1.2e-05
2 x odd,  y even k 0.76747 1/nm E 118.110 meV Ritz 118.110 meV sigma 4.1e-06 bound 1.8e-05
3 x even, y even k 0.91075 1/nm E 166.330 meV Ritz 166.330 meV sigma 3.9e-06 bound 1.9e-05
4 x odd,  y even k 1.07805 1/nm E 233.047 meV Ritz 233.047 meV sigma 1.9e-06 bound 9.7e-06
5 x even, y even k 1.25855 1/nm E 317.624 meV Ritz 317.624 meV sigma 1.0e-06 bound 3.0e-06
6 x even, y odd  k 1.27812 1/nm E 327.576 meV Ritz 327.576 meV sigma 4.0e-06 bound 2.1e-05
7 x odd,  y odd  k 1.34020 1/nm E 360.170 meV Ritz 360.170 meV sigma 6.4e-06 bound 3.6e-05
largest relative difference to Ritz 4.6e-08
relative change of Ritz with basis 3.0e-07
detuned k 0.67262 1/nm: distance 0.0201, bound 0.0338
off-level k 0.7884 1/nm: sigma with interior points 0.390
  boundary only: singular value 6.3e-07, interior rms 1.1e-07
  boundary only, at lowest level: singular value 3.0e-07
lowest level, 19 regular functions: sigma 1.7e-04, E 88.9328 meV
lowest level, 16 regular + 3 joint: sigma 2.6e-06, E 88.9328 meV
  4 regular + 3 joint: sigma 3.1e-04, E 88.9328 meV
  8 regular + 3 joint: sigma 3.6e-05, E 88.9328 meV
  12 regular + 3 joint: sigma 6.2e-06, E 88.9328 meV
closest pair: levels 5 (x even, y even) and 6 (x even, y odd), gap 9.952 meV
valleys with m_l along thickness: lowest 25.75, 53.84 meV
valleys with m_l along width: lowest 81.40, 88.07 meV
oxide barrier 3.1 eV, oxide mass 0.5 m0, decay length 0.157 nm, wall shift 0.413 nm
slab check: finite well 58.44 meV, shifted wall 58.32 meV
lowest level with shifted walls 67.20 meV, hard wall 88.93 meV
nonparabolicity 0.5 1/eV: shift of lowest -3.64 meV, of highest listed -48.55 meV
charge 1e+13 cm^-2, relative permittivity 11.7: face field 0.773 MV/cm, centre-to-face bending 96.7 meV
thermal energy at 300 K 25.85 meV, gap between levels 1 and 2 29.18 meV
all tests passed
```
